\section*{Subextensive Entropy of Cis Nitride Order in a Perovskite Oxynitride Layer}

Take four metal atoms at the corners of a square and let the pattern repeat in both directions of the plane. One anion sits at the midpoint of every bond between neighbouring metals. Each row then holds two metals joined by two different bonds, one inside the square and one through the periodic boundary, and the same is true of each column. There are eight anions. Suppose that every metal must have two nitrides among its four in-plane anions, at 90 degrees to each other (cis) and not opposite (trans). A metal then cannot have both its left and right anions nitride, nor both its upper and lower ones, so it has one nitride of each pair. In a row of two metals this says that one of the two anions is N and the other O, which leaves two choices. Two rows and two columns, each with two choices, give $2^4=16$ arrangements.

The same reasoning works for a layer of $L\times L$ metals with periodic boundaries. Let the metals be labelled by integers $(x,y)$, let $h_{x,y}$ be 1 if the anion to the right of metal $(x,y)$ is N and 0 if it is O, and let $v_{x,y}$ describe the anion above it in the same way. All apical anions, above and below the plane of the layer, are taken to be O. There are $2L^2$ in-plane anions, each shared by two metals, so two nitrides per metal means $L^2$ nitrides in all. Arrangements are counted with labelled sites: two that differ by a translation or rotation count as two.

The requirement of two nitrides reads
\begin{equation}
h_{x-1,y}+h_{x,y}+v_{x,y-1}+v_{x,y}=2 .
\end{equation}
The cis condition forbids either pair of opposite anions from supplying both nitrides. Each pair therefore supplies at most one, and since the total is two, each supplies one:
\begin{equation}
h_{x-1,y}+h_{x,y}=1,\qquad v_{x,y-1}+v_{x,y}=1 .
\label{rule}
\end{equation}
Conversely, these two equations give two nitrides, one horizontal and one vertical, which are cis. They are thus equivalent to the original rule, and they separate the rows from the columns.

The first equation gives $h_{x,y}=1-h_{x-1,y}$, so the anions of a row alternate N, O, N, O. After $L$ steps the row closes on itself. An even number of changes restores the starting anion, while an odd number contradicts it. For odd $L$ there is no arrangement. For even $L$ one anion fixes its whole row, which has two possible phases; the columns behave alike. No equation links different lines, so the $2L$ phases are free and
\begin{equation}
W=2^{2L},\qquad S=k\ln W=2Lk\ln 2,\qquad \frac{S}{L^2}=\frac{2k\ln 2}{L},
\label{count}
\end{equation}
where the entropy $S$ assumes that all arrangements are equally likely. It grows as the edge of the layer and not as its area. Per metal it is $0.693\,k$ at $L=2$, $0.173\,k$ at $L=8$ and $0.014\,k$ at $L=100$. The need for even $L$ comes from the periodic closure. In an open square whose edge metals keep all four anions, each line has $L+1$ anions and still two phases, so $2^{2L}$ holds there for odd $L$ too.

A vanishing entropy per metal does not mean that the layer has one ordered pattern. Write $s=+1$ for N and $s=-1$ for O. Since both phases of a line are equally likely, $\langle s\rangle=0$ at every site: averaged over arrangements, each in-plane site is half nitride. Two anions on the same line at distance $d$ have
\begin{equation}
\langle s\,s'\rangle=(-1)^d ,
\end{equation}
however large $d$ is, because the line alternates in either phase. Anions on different lines have $\langle s\,s'\rangle=0$, because their phases are independent. The layer is perfectly ordered along each line and disordered from line to line, and a mean occupancy of one half conceals this.

The cis condition, and not the fixed number of nitrides, is what removes the extensive entropy. To see this, keep two nitrides on every metal but permit trans pairs. Colour the square plaquettes between the metals like a checkerboard, which closes periodically for even $L$. Each bond borders one plaquette of each colour, so the $L^2/2$ black plaquettes share out all the bonds without overlap. On each black plaquette place N either on its two horizontal bonds or on its two vertical bonds, and O on the others. Every metal is a corner of two black plaquettes, lying diagonally across from each other. At such a corner a plaquette supplies one horizontal and one vertical bond, of which one is N. The metal thus receives two nitrides whatever the choices are, and different choices give different arrangements. Hence
\begin{equation}
W_{\rm cis\ or\ trans}\ge 2^{L^2/2},\qquad \frac{S}{L^2}\ge\frac{k\ln 2}{2}\approx 0.347\,k .
\end{equation}
This is a lower bound. The numbers themselves follow from a transfer matrix. Its rows and columns are labelled by the N/O patterns of the vertical bonds below and above one row of metals; each element sums the product of the metal weights over the horizontal bonds of that row, and the trace of its $L$th power sums over the whole periodic layer. With weight 1 for cis and trans alike and 0 for everything else, it gives 18 arrangements at $L=2$, 2970 at $L=4$ and $2.90\times10^{12}$ at $L=8$. The last is $0.448\,k$ per metal, against $0.173\,k$ under the cis rule.

In a material a trans metal costs a finite energy $E_t$ and is not strictly forbidden. Give it the Boltzmann weight $c=e^{-E_t/k T}$, give cis metals weight 1, and for the moment keep two nitrides on every metal. The partition function $Z$ is the sum of the weights of all arrangements, and $Z=2^{2L}$ at $c=0$. A trans metal has either N on both horizontal bonds and O on both vertical ones, or the reverse. In both cases it interrupts the alternation of its row and of its column. If a row has $b$ such breaks, its anion changes at the other $L-b$ metals. This number must be even for the row to close, so with $L$ even $b$ is even. A row or column that contains one trans metal therefore contains at least two.

Start from one trans metal. Its row holds a second, and the columns of these two each hold another, so there are at least four. If there are four, the last two must share a row, as each needs a partner in its own. The smallest excitation is thus a set of four trans metals at the corners of a rectangle, and its energy $4E_t$ does not depend on the size of the rectangle. The reason is that all metals along its sides remain cis.

These arrangements can be counted. Two rows and two columns are chosen in $[L(L-1)/2]^2$ ways. Suppose that the left break in a row has N on both sides. The alternation that follows makes the next break, $d$ metals further on, of type NN if $d$ is odd and OO if $d$ is even. The type of one break thus fixes the other and the whole row, and likewise for columns. Both rows of the rectangle have the same $d$, and so do both columns, so the types agree on going round the rectangle. One two-fold choice remains for these four lines together. The other $2L-4$ lines keep two phases each, and the number of arrangements with four trans metals is
\begin{equation}
2\left[\frac{L(L-1)}{2}\right]^2 2^{2L-4}
=2^{2L}\,\frac{2}{4\cdot 16}\,L^2(L-1)^2
=2^{2L}\,\frac{L^2(L-1)^2}{32}.
\end{equation}
For $L=2$ this is 2, which accounts for the difference between 18 and 16. Therefore
\begin{equation}
\frac{Z}{2^{2L}}=1+\frac{L^2(L-1)^2}{32}\,c^4+\dots ,
\label{trans}
\end{equation}
where the dots stand for higher powers of $c$. The correction grows as $L^4$, since the corners can be placed far apart at no cost. The strict count gives $Z$ of a periodic layer well if this term is small. The entropy is more sensitive: to leading order $S/k$ rises by the term multiplied by $1+4E_t/kT$. For $L\gg1$ the term reaches 1 at $L\approx 32^{1/4}/c\approx2.4\,e^{E_t/k T}$, a size that depends exponentially on the trans energy.

This protection comes from the periodic closure. In the open square described earlier a line need not return to its starting anion, so a single trans metal can occur alone. It has $L^2$ positions and two types, and the other $2L-2$ lines keep their phases, so the leading correction there is $L^2c/2$. This is far larger than the periodic term when $c$ is small and $L$ is moderate. The estimates that follow are for periodic layers and do not carry over to a particle of the same size with free edges.

For any fixed $T>0$ the entropy of a large layer is in fact extensive. Consider the cis arrangement with $h_{x,y}=1$ for even $x$ and $v_{x,y}=1$ for odd $y$, all other anions being O. Take the plaquettes whose lower left metal has both coordinates even. There are $L^2/4$ of them, and they share neither bonds nor metals. Each has N on its horizontal bonds and O on its vertical bonds. Exchange N and O on one of them. Each of its corners loses its horizontal nitride and gains a second vertical one, opposite the vertical nitride that it already had outside the plaquette. All four corners become trans. Each plaquette can be exchanged or not, independently, with weight $c^4$ or 1, and as all terms of $Z$ are positive,
\begin{equation}
Z\ge(1+c^4)^{L^2/4}.
\end{equation}
With energies measured from the cis states, the mean energy $U$ is not negative, so
\begin{equation}
\frac{S}{k}=\ln Z+\frac{U}{k T}\ge\frac{L^2}{4}\ln(1+c^4).
\label{bound}
\end{equation}
The right side is proportional to the area. Equation (\ref{count}) is thus a statement about the strict rule, or about periodic layers small enough for the defect terms to be minor.

Two further effects also change the entropy. The first is a metal with one or three nitrides. It interrupts one of its two lines and not the other: its horizontal anions are alike while its vertical ones differ, or the reverse. Give it weight $q=e^{-E_u/k T}$. The fewest such metals is two, on one line. There are $2L$ lines, $L(L-1)/2$ pairs of positions and two types for the first break, which fixes the second; the remaining $2L-1$ lines keep their phases. Relative to $2^{2L}$ the count is
\begin{equation}
2L\cdot\frac{L(L-1)}{2}\cdot 2\cdot\frac{2^{2L-1}}{2^{2L}}=L^2(L-1),
\end{equation}
so in the absence of trans metals the leading correction to $Z/2^{2L}$ is $L^2(L-1)q^2$. Some of these pairs have three nitrides on both metals, or one on both, which changes the number of nitrides by one. The formula therefore assumes a layer that can exchange anions with its surroundings and has no preference between extra N and extra O.

The second effect acts among the cis arrangements themselves. Let facing anions on adjacent parallel lines have the energy $-J s s'$. If line $r$ has phase $\sigma_r=\pm1$, its anions are $\sigma_r(-1)^x$, and all $L$ facing pairs between lines $r$ and $r+1$ have the same product $\sigma_r\sigma_{r+1}$. The energy of the rows is
\begin{equation}
E=-LJ\sum_{r=1}^{L}\sigma_r\sigma_{r+1},\qquad \sigma_{L+1}=\sigma_1 .
\end{equation}
This is an Ising ring with coupling $K=LJ/k T$, and the columns form another. The matrix with elements $e^{K\sigma\sigma'}$ has the eigenvectors $(1,1)$ and $(1,-1)$ with eigenvalues $e^K+e^{-K}=2\cosh K$ and $e^K-e^{-K}=2\sinh K$. The trace of its $L$th power, squared for the two rings, gives
\begin{equation}
Z_J=\left[(2\cosh K)^L+(2\sinh K)^L\right]^2 .
\end{equation}
Since $S=\partial(k T\ln Z_J)/\partial T$ and $T\,\partial K/\partial T=-K$, the entropy is $S/k=\ln Z_J-K\,\partial\ln Z_J/\partial K$. For small $K$ and $L\ge4$ the hyperbolic sine term is of order $K^4$ or higher, and $\ln\cosh K\approx K^2/2$. Each ring then has $L\ln2+LK^2/2-LK^2$, and together
\begin{equation}
\frac{S}{k}\approx 2L\ln2-LK^2 .
\label{smallK}
\end{equation}
In the opposite limit for $J>0$, $Le^{-2K}\ll1$, each bracket becomes $2e^{KL}$ and $S$ falls to $2k\ln2$: the rows lock together, the columns lock together, and one two-fold choice remains for each set. Because $K$ contains the factor $L$, even a weak coupling per anion orders a large layer, provided that its lines are unbroken.

For numbers, take a periodic layer with $L=8$, a metal spacing of 0.40 nm and an anneal at 1200 K, so that the repeat length is 3.2 nm and $k T=0.1034$ eV. Let $E_t=0.20$ eV, $E_u=0.50$ eV, four times $E_u$ for a metal with no or four nitrides, and $J=2$ meV. The strict rule allows $2^{16}=65\,536$ arrangements, and
\begin{equation}
S=16\,k\ln2=11.09\,k=9.56\times10^{-4}\ \mathrm{eV/K},\qquad TS=1.15\ \mathrm{eV},
\end{equation}
or 0.018 eV per metal. The weights are $c=e^{-0.20/0.1034}=0.145$ and $q=e^{-0.50/0.1034}=0.0079$. The leading trans term of equation (\ref{trans}) is $(64\cdot49/32)\,c^4=98\,c^4=0.043$; the transfer matrix, which contains all powers of $c$, gives 0.049. The leading term for metals with one or three nitrides is $448\,q^2=0.028$, and the transfer matrix without trans metals gives 0.029. When both kinds are allowed, mixed sets also appear, such as a trans metal with one uneven metal in its row and another in its column, and they add further terms to $Z$.

With both kinds of defect present, and $J=0$, numerical differentiation of $k T\ln Z$ gives $S=12.2\,k$, which is 10 % above the strict value. This is a larger change than the small defect populations might suggest: 0.39 % of the metals are trans and 0.17 % have one or three nitrides. Equation (\ref{bound}) shows where it comes from. On average there are 0.25 trans metals in the layer, each contributing $0.20/0.1034=1.93$ to $U/k T$, and 0.11 metals with one or three nitrides, each contributing 4.84. Together they make $U/k T\approx1.0$, out of a total rise of 1.1 in $S/k$. These figures are for a layer that exchanges anions freely with its surroundings. If the number of nitrides is held at 64, the pairs of uneven metals that would change it are excluded, and the entropy is $11.9\,k$, 7 % above the strict value. The line coupling acts the other way. With $K=8\cdot0.002/0.1034=0.155$ and no defects, equation (\ref{smallK}) predicts a loss of $8K^2=0.19$, and the full expression gives $S=10.9\,k$, which is 1.7 % below the strict value.

At the same temperature and energies, the leading trans term reaches 1 at $L\approx17$, an edge of 6.8 nm. The term for one or three nitrides does so at $L\approx25.5$ (10 nm), and $K=1$ is reached at $L\approx52$ (21 nm). The first two sizes mark where a defect correction to $Z/2^{2L}$, taken alone in a periodic layer, ceases to be small. The third marks where the coupling between whole lines is no longer weak. Its effect on the total entropy is felt earlier: by equation (\ref{smallK}) the loss reaches about $k$ when $LK^2=1$, at $L\approx14$. None of these sizes is a transition. Locking requires $Le^{-2K}\ll1$ and hence a layer well beyond $L\approx52$, where the trans term is already large. The locking of unbroken lines described above therefore does not apply directly to large layers with these parameters. Small layers already depart from the strict law. Between $L=4$ and $L=10$ the entropy per metal with defects falls from 0.350 to $0.170\,k$, while the strict value falls from 0.347 to $0.139\,k$. These layers are too small to show the constant value per metal that belongs to an extensive entropy, and the falling numbers should not be extrapolated to it. With two nitrides on every metal the layer is the six-vertex model with weights $1,1,c$, whose exact solution for an infinite layer gives about $0.20\,k$ per metal at this $c$, with 7 % of the metals trans. The same model has $0.15\,k$ at $L=10$, so the entropy per metal passes through a minimum and rises again. The bound (\ref{bound}) guarantees no more than $1.1\times10^{-4}\,k$ per metal here, so it proves that the entropy is extensive without estimating its size.

The parameters are meant to lie in the regime of SrTaO$_2$N, where the metal spacing is roughly 0.4 nm and synthesis takes place at roughly 1000 to 1300 K. The energies are rough assumed values, not computed for this compound. The preference for cis is usually explained by $\pi$ bonding to a metal ion with empty $d$ orbitals, such as Ta$^{5+}$. Two opposite nitrides form $\pi$ bonds with the same two $d$ orbitals, whereas two cis nitrides share one and so draw on three. This count suggests the sign of $E_t$ but does not give its size. One assumption that a real sample may break is that all nitrides stay in the plane. If some occupy apical sites, metals no longer have two in-plane nitrides each, and the count (\ref{count}) does not apply; the model does not size this effect. The finite trans energy and the uneven metals move the entropy by the 10 % found above in the periodic layer with $L=8$ and free exchange of anions, by 7 % at the fixed nitride content that charge balance imposes on the compound, and by more in larger layers. A real layer 3.2 nm wide with free edges is different: with the same energies its leading trans term is $L^2c/2\approx4.6$, which is not small, so the strict count does not describe it at 1200 K. Vibrations, strain and long-range electrostatic forces are also left out. If a crystal consisted of $L$ such layers with no coupling between them, the strict rule would give it $2L^2k\ln2$ for $L^3$ metals, which is again $2k\ln2/L$ per metal.
